## Kubo gap and low-temperature thermodynamics of a small metal grain

**Student.** A metal grain holds thousands of electrons. Why not treat its spectrum as continuous?

**Lecturer.** Compare $k_BT$ with the level spacing. These are the premises:

1. The electrons are independent, with the free-electron mass $m_e$. Their number $N$ is fixed, and any interaction energy depends on $N$ alone, so it shifts all states equally and drops out.
2. Each level holds two electrons. The grain is irregular, with no further degeneracy. The smoothed level count keeps its volume term.
3. Across an ensemble of grains, a gap $\Delta$ next to the Fermi level has the probability density $P(s)$ in $s=\Delta/\delta$, where $\delta$ is the mean spacing. The ratio $P(s)/s^\beta$ is bounded and tends to $a_\beta>0$ as $s\to0$. Here $\beta=0,1,2,4$ stands for uncorrelated, orthogonal, unitary and symplectic levels.
4. Grains with two gaps of order $k_BT$ near the Fermi level contribute to averages at higher order than $(k_BT/\delta)^{\beta+1}$. For independent gaps their probability is of order $(k_BT/\delta)^{2\beta+2}$.

### The mean spacing

**Student.** Then $N/2$ levels fill the range $E_F$, and the spacing is $2E_F/N$.

**Lecturer.** That averages over the whole band. We need the spacing at its top. In a volume $V$, the number of levels below energy $E$ is

$$L(E)=\frac{V}{2\pi^2}\int_0^{\sqrt{2m_eE}/\hbar}q^2\,dq=\frac{V}{6\pi^2}\left(\frac{2m_eE}{\hbar^2}\right)^{3/2}.$$

Since $L\propto E^{3/2}$, we have $dL/dE=3L/(2E)$. Two electrons per level give $L(E_F)=N/2$, hence

$$\delta=\left(\frac{dL}{dE}\right)^{-1}_{E_F}=\frac{4E_F}{3N}.$$

This is the Kubo gap. The condition $N=2L(E_F)$ also gives $E_F=\hbar^2(3\pi^2n)^{2/3}/(2m_e)$ with $n=N/V$, so at fixed density $\delta\propto1/V$.

### The unpaired spin

**Student.** Can I now put these levels into the Fermi function?

**Lecturer.** The Fermi function lets $N$ fluctuate, and that changes the answer. Let spin be conserved, with Zeeman energies $\mp\mu_BB$ and no orbital magnetism. Write $b=\mu_BB/k_BT$ and define the susceptibility per grain as $\chi=\partial m/\partial B$ at $B\to0$, where $m$ is the mean moment. From $m=k_BT\,\partial\ln Z/\partial B$ follows

$$\chi=\frac{\mu_B^2}{k_BT}\left.\frac{\partial^2\ln Z}{\partial b^2}\right|_{b=0}.$$

For odd $N$, the highest occupied level in the ground state holds one electron. With $N$ fixed, that level has $Z=2\cosh b$, whose logarithm has second derivative 1 at $b=0$:

$$\chi_{\rm odd}=\frac{\mu_B^2}{k_BT}.$$

With a reservoir whose chemical potential sits at this level, the empty and doubly occupied states enter too. Then $Z=2+2\cosh b$, and the second derivative is $1/2$. The reservoir halves the result.

**Student.** Thermal excitation could still spoil the odd result.

**Lecturer.** Measure energies from the singly occupied level. An excitation costs the heights of all electrons above it plus the depths of all holes below it. If there are no electrons above, the levels up to and including this one contain one hole in total, so one spin is unpaired. If there are no holes below, one electron occupies this level or a higher one, and again one spin is unpaired. Three unpaired spins therefore require both an electron above and a hole below. This costs at least $\Delta_++\Delta_-$, the sum of the two adjacent gaps. The Curie law thus holds to leading order for $k_BT\ll\delta$, even in a grain where one of the two gaps happens to be small.

**Student.** And even $N$?

**Lecturer.** The highest occupied level is full, and every excitation crosses the gap $\Delta$ above it. Set $x=\Delta/k_BT$ and keep the two levels beside the gap. Two electrons in them give

$$Z_e=1+e^{-x}(2+2\cosh2b)+e^{-2x},$$

$$\chi_{\rm even}=\frac{\mu_B^2}{k_BT}\,\frac{8e^{-x}}{1+4e^{-x}+e^{-2x}}.$$

For a fixed gap this factor vanishes exponentially as $T\to0$.

### The heat capacity

**Student.** So the heat capacity must be exponentially small as well. Where would a power law come from?

**Lecturer.** From the grains with small gaps. First take one gap at $B=0$. With $Z$ a function of $x$, the thermal energy is $U=-\Delta\,(\ln Z)'$, where primes denote $d/dx$. Since $dx/dT=-x/T$ and $\Delta/T=k_Bx$,

$$C=\frac{dU}{dT}=k_B\,x^2(\ln Z)''.$$

Now average over the gap. With $t=k_BT/\delta$ we have $s=tx$, and

$$\langle C\rangle=k_B\,t\int_0^\infty P(tx)\,x^2(\ln Z)''\,dx.$$

By premise 3, $P(tx)/t^\beta$ is bounded by a constant times $x^\beta$ and tends to $a_\beta x^\beta$. The factor $(\ln Z)''$ decays exponentially, so dominated convergence permits the limit under the integral:

$$\langle C\rangle\simeq k_B\,a_\beta I_\beta\,t^{\beta+1},\qquad I_\beta=\int_0^\infty x^{\beta+2}(\ln Z)''\,dx.$$

Two integrations by parts, with vanishing boundary terms, give

$$I_\beta=(\beta+1)(\beta+2)\int_0^\infty x^\beta\ln Z\,dx.$$

This is positive when the ground-state weight in $Z$ is normalised to 1, because then $Z>1$. The exponent $\beta+1$ is thus established for one gap, and premise 4 places the effect of further small gaps at higher order.

**Student.** Does parity change the exponent?

**Lecturer.** It changes the coefficient. For even $N$, use $Z=1+4e^{-x}+e^{-2x}$. For odd $N$, either adjacent gap may be small. One electron above the gap, or one hole below it, gives $Z\propto1+e^{-x}$ in both cases, as the spin factor 2 cancels from $(\ln Z)''$. The two gaps contribute equally on average, so

$$\langle C_{\rm odd}\rangle\simeq2k_Ba_\beta\,\Gamma(\beta+3)\left(1-2^{-\beta-1}\right)\zeta(\beta+2)\,t^{\beta+1}.$$

This follows from expanding $\ln(1+e^{-x})$ in powers of $e^{-x}$ and integrating term by term.

**Student.** For $\beta=2$, a magnetic field could split the spin pairs. Then premise 2 fails.

**Lecturer.** Then let each level hold one electron, and let $\delta$ and $P$ refer to these single levels. One electron shared by the two levels at the Fermi gap gives $Z=1+e^{-x}$. The same integral again yields $t^{\beta+1}$, but the distinction between paired and unpaired levels is gone.

### The orthogonal coefficient

**Student.** What is $a_1$?

**Lecturer.** Take as a model the spacing of a random real symmetric matrix

$$\begin{pmatrix}p+u&v\\v&p-u\end{pmatrix},$$

with $u$ and $v$ independent Gaussian variables of zero mean and equal variance $\sigma^2$. Its eigenvalues are $p\pm r$ with $r=\sqrt{u^2+v^2}$, so the spacing is $2r$. In polar coordinates, $r$ has density $(r/\sigma^2)e^{-r^2/2\sigma^2}$ and mean $\sigma\sqrt{\pi/2}$. Dividing by the mean gives the Wigner surmise

$$P(s)=\frac{\pi}{2}\,s\,e^{-\pi s^2/4},\qquad a_1=\frac{\pi}{2}.$$

The linear factor $s$ arises because two independent quantities, $u$ and $v$, must both vanish for the levels to meet. Therefore

$$\langle C_{\rm odd}\rangle\simeq\frac{9\pi}{2}\zeta(3)\,k_Bt^2,$$

$$\langle C_{\rm even}\rangle\simeq3\pi k_Bt^2\int_0^\infty x\ln(1+4e^{-x}+e^{-2x})\,dx.$$

The coefficients of $k_Bt^2$ are 17.0 for odd and 28.9 for even grains.

### An aluminium grain

**Student.** Put in a grain of diameter 5 nm at 0.5 K.

**Lecturer.** Model the aluminium grain as free electrons with an assumed density of 2 × 10²³ cm$^{-3}$, in an irregular volume equal to that of a sphere of this diameter. The gaps follow the surmise. The results belong to this model:

| Quantity | Value |
|---|---|
| Electron number $N$, rounded | 1.31 × 10⁴ |
| Fermi energy $E_F$ | 12.5 eV |
| Kubo gap $\delta$ | 1.27 meV |
| $\delta/k_B$ | 14.7 K |
| $t=k_BT/\delta$ | 0.0339 |
| $\chi_{\rm odd}$ per grain | 1.25 × 10⁻²³ J/T$^2$ |
| $\langle C_{\rm odd}\rangle/k_B$ per grain | 0.0196 |
| $\langle C_{\rm even}\rangle/k_B$ per grain | 0.0332 |

**Student.** The rounded $N$ does not tell me the parity.

**Lecturer.** The ensemble contains both parities, and each has its own row. Here $k_BT$ is less than a tenth of $\delta$. For an even grain whose gap equals $\delta$, the two-level formula multiplies the Curie value by 1.26 × 10⁻¹². The averaged heat capacity has no such exponential factor: it follows $T^2$, because the probability of a gap below a few $k_BT$ is proportional to $T^2$.